**Stability of the product-oxide front in a metal-oxide displacement reaction**

For layers M | MO | N | NO, the program tests that a ripple on the MO/N front grows when $s>1$ and decays when $s<1$. Here $s$ is the differential permeability of the oxide MO divided by that of the metal N, both taken with respect to oxygen activity at the front. A nonlinear finite-element solution on rippled layers is compared with the derived flux response of both moving fronts, the ripple amplification and the interface-energy term. Further assertions cover the eigenvalue signs for random layers, the metal's control share $s/(s+w)$ with $w$ the oxide-to-metal thickness ratio, the fastest wavelength, and the slowing caused by accommodation of the product metal. With rough data for cobalt and Cu2O at 1273 K, $s=0.033$, and a 2 µm ripple shrinks to 0.053 of its height while the oxide grows from 10 to 11 µm, if the copper yields freely. With a model metal a thousand times less permeable to oxygen, $s$ is about 710 and the same ripple grows 23-fold. The threshold lies at a 17-fold loss of copper's permeability, where the metal's control share equals its thickness share of 0.557.

## Verification by program

```python
"""
Result under test: in M + NO -> MO + N with layers M | MO | N | NO, a ripple
on the MO/N front grows if s > 1 and decays if s < 1, where
  s = (dP/da)/(dQ/da) at the front, a = oxygen activity,
  P = cation flux potential in the oxide MO, Q = K*a = the same for oxygen in N.
The metal's share of rate control is s/(s+w), w = oxide/metal thickness ratio.
Scaled units: a = 1 at N/NO, K = 1; P = rho*(a**n - a0**n), a0 = a at M/MO.
G = planar flux, k = ripple wavenumber, h and b = oxide and metal thickness.
The independent road is a nonlinear finite-element solution on rippled layers.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq, minimize_scalar
from scipy.sparse import csc_matrix
from scipy.sparse.linalg import spsolve

NX, NY = 24, 40
ROW = NX + 1
SIZE = (2 * NY + 1) * ROW
grid = np.arange(SIZE).reshape(2 * NY + 1, ROW)
c00, c10, c11, c01 = grid[:-1, :-1], grid[:-1, 1:], grid[1:, 1:], grid[1:, :-1]
tri = np.concatenate([np.stack((c00, c10, c11), -1).reshape(-1, 3),
                      np.stack((c00, c11, c01), -1).reshape(-1, 3)])
in_oxide = tri.max(axis=1) // ROW <= NY
rows = np.repeat(tri, 3, axis=1).ravel()
cols = np.tile(tri, (1, 3)).ravel()
front = slice(NY * ROW, (NY + 1) * ROW)
free = slice(ROW, 2 * NY * ROW)


def planar(rho, w, n, a0):
    """Front activity and permeability ratio s of flat layers."""
    ai = brentq(lambda a: rho * (a**n - a0**n) - w * (1 - a), a0, 1, xtol=1e-15)
    return ai, n * rho * ai**(n - 1)


def element_fluxes(x, lower, upper, ai, rho, n, a0, jump):
    """Solve div(conductivity(a) grad a) = 0; return nodal fluxes at both fronts."""
    t = np.arange(NY + 1) / NY
    y = np.vstack((np.outer(t, lower),
                   lower + np.outer(t[1:], upper - lower))).ravel()
    xt, yt = np.tile(x, 2 * NY + 1)[tri], y[tri]
    gy = np.roll(yt, -1, 1) - np.roll(yt, -2, 1)
    gx = np.roll(xt, -2, 1) - np.roll(xt, -1, 1)
    area = np.abs(np.sum(xt * gy, axis=1)) / 2
    stiff = (gy[:, :, None] * gy[:, None, :] + gx[:, :, None] * gx[:, None, :])
    stiff = stiff / (4 * area[:, None, None])
    node_jump = np.ones(SIZE)
    node_jump[front] = jump
    scale = np.where(in_oxide[:, None], node_jump[tri], 1.0)
    # starting guess only: the profile of flat layers
    guess = np.concatenate(((a0**n + (ai**n - a0**n) * t)**(1 / n),
                            ai + (1 - ai) * t[1:]))
    act = np.repeat(guess, ROW)
    for _ in range(40):
        local = scale * act[tri]
        mean = local.mean(axis=1)
        cond = np.where(in_oxide, n * rho * mean**(n - 1), 1.0)
        slope = np.where(in_oxide, n * (n - 1) * rho * mean**(n - 2), 0.0)
        force = np.einsum('eij,ej->ei', stiff, local)
        flux = cond[:, None] * force
        jac = cond[:, None, None] * stiff + slope[:, None, None] * force[:, :, None] / 3
        jac = jac * scale[:, None, :]
        residual = np.bincount(tri.ravel(), flux.ravel(), SIZE)
        matrix = csc_matrix((jac.ravel(), (rows, cols)), shape=(SIZE, SIZE))
        step = spsolve(matrix[free, free].tocsc(), -residual[free])
        act[free] += step
        if np.max(np.abs(step)) < 1e-11:
            break
    else:
        raise RuntimeError("no convergence")
    ox = np.bincount(tri[in_oxide].ravel(), flux[in_oxide].ravel(), SIZE)
    return ox[front], residual[-ROW:]


def fe_response(k, h, w, rho, n, a0, which, gamma=0.0, eps=0.005):
    """Cosine part of the flux at MO/N and N/NO per unit ripple, and mean flux."""
    ai, _ = planar(rho, w, n, a0)
    x = np.linspace(0, np.pi / k, ROW)
    wave = np.cos(k * x)
    parts, means = [], []
    for e in (eps, -eps):
        lower = h + (e * wave if which == 0 else 0 * wave)
        upper = h + h / w + (e * wave if which == 1 else 0 * wave)
        jump = np.exp(-gamma * k**2 * e * wave) if which == 0 else 1.0
        f1, f2 = element_fluxes(x, lower, upper, ai, rho, n, a0, jump)
        parts.append([2 * k / np.pi * f @ wave for f in (f1, f2)])
        means.append(f1.sum() * k / np.pi)
    return (np.array(parts[0]) - np.array(parts[1])) / (2 * eps), np.mean(means)


def front_response(k, h, b, s, G, ai=0.0, gamma=0.0):
    """Derived flux response of the MO/N front, outer front held flat."""
    al, be = 1 / np.tanh(k * h), 1 / np.tanh(k * b)
    return k * al * be / (be + s * al) * ((s - 1) * G - s * ai * gamma * k**2)


def two_front_matrix(k, h, b, s, G):
    """Derived flux response of both moving fronts to ripples on both."""
    al, be, sh = 1 / np.tanh(k * h), 1 / np.tanh(k * b), np.sinh(k * b)
    den = be + s * al
    return k * G * np.array([[al * be * (s - 1) / den, -al * s / (sh * den)],
                             [al * (s - 1) / (sh * den), 1 / (sh**2 * den) - be]])


# Rough inputs: Co + Cu2O -> CoO + 2 Cu
T = 1273.0                          # K
vol_MO, vol_N, vol_NO = 11.6, 7.3, 24.0   # cm3/mol (CoO, Cu, Cu2O)
D_cation = 2e-10                    # cm2/s in CoO at the Cu/Cu2O oxygen activity
D_oxygen = 2e-5                     # cm2/s in copper
x_oxygen = 2e-4                     # dissolved O per Cu atom at Cu/Cu2O
x_vacancy = 5e-4                    # cation vacancy fraction at Cu/Cu2O
D_self = 1e-9                       # cm2/s, copper self-diffusion
energy = 1.0                        # J/m2, MO/N interface
n, a0 = 0.5, 1e-3
slow_factor = 1000.0
w = vol_MO / (2 * vol_N)
oxide_perm = D_cation / n           # cm2/s, oxide volume per unit flux included
metal_perm = D_oxygen * x_oxygen * vol_MO / vol_N
rho_cu = oxide_perm / metal_perm
rho_slow = rho_cu * slow_factor

# Tests: planar flux and response of both fronts, four different oxide laws
worst = 0.0
for rho_t, n_t in ((rho_cu, n), (rho_slow, n), (2.0, 1 / 3), (0.5, 1.0)):
    ai, s = planar(rho_t, w, n_t, a0)
    G, k = (1 - ai) * w, 2.0
    derived = two_front_matrix(k, 1.0, 1 / w, s, G)
    for which in (0, 1):
        numeric, mean = fe_response(k, 1.0, w, rho_t, n_t, a0, which)
        assert abs(mean / G - 1) < 0.01
        error = np.max(np.abs(numeric - derived[:, which])) / (k * G)
        worst = max(worst, error)
        assert error < 0.01          # mesh error of the finite elements
    assert np.isclose(derived[0, 0], front_response(k, 1.0, 1 / w, s, G))

# Tests: sign of the leading eigenvalue for random layers, and determinant
rng = np.random.default_rng(4)
for _ in range(400):
    s = np.exp(rng.choice([-1, 1]) * rng.uniform(0.02, 5))
    k, h, b, ratio = np.exp(rng.uniform(-1.2, 1.2, 4))
    m = two_front_matrix(k, h, b, s, 1.0)
    growth = np.linalg.eigvals(np.diag([1.0, ratio]) @ m).real
    assert np.sum(growth > 0) == (1 if s > 1 else 0)
    al, be = 1 / np.tanh(k * h), 1 / np.tanh(k * b)
    assert np.isclose(np.linalg.det(m), -k**2 * al * (s - 1) / (be + s * al))

# Test: control share from the derivative of the solved planar rate
def log_rate(log_K, rho, n_t):
    ai, _ = planar(rho * np.exp(-log_K), w, n_t, a0)
    return log_K + np.log(1 - ai)

for rho_t, n_t in ((rho_cu, n), (rho_slow, n), (2.0, 1 / 3), (0.5, 1.0)):
    _, s = planar(rho_t, w, n_t, a0)
    d = 1e-4
    share = (log_rate(d, rho_t, n_t) - log_rate(-d, rho_t, n_t)) / (2 * d)
    assert abs(share - s / (s + w)) < 1e-5

# Test: ripple amplification while the oxide thickens by one fifth
log_amp = {}
for name, rho_t in (("copper", rho_cu), ("slow", rho_slow)):
    ai, s = planar(rho_t, w, n, a0)
    k = 2 * np.pi
    rates = [fe_response(k, h, w, rho_t, n, a0, 0)[0][0] / ((1 - ai) * w / h)
             for h in (1.0, 1.1, 1.2)]
    log_amp[name] = 0.2 * (rates[0] + 4 * rates[1] + rates[2]) / 6
    expected = k * 0.2 * (s - 1) / (s + 1)
    assert abs(log_amp[name] / expected - 1) < 0.02

# Test: interface energy, below and above the cut-off
ai, s = planar(5.0, w, n, a0)
G = (1 - ai) * w
signs = []
for gamma in (1.0, 4.0):
    num = fe_response(3.0, 1.0, w, 5.0, n, a0, 0, gamma, 1e-4)[0][0]
    ref = front_response(3.0, 1.0, 1 / w, s, G, ai, gamma)
    assert abs(num - ref) < 0.015 * 3.0 * G
    signs.append(np.sign(num))
assert signs == [1.0, -1.0]

# Test: accommodation of the product metal, solved from interface conditions
S, g, q, Om, On, kk, Dn = sp.symbols('S g q Om On kk Dn', positive=True)
A, load, rate = sp.symbols('A load rate')
sol = sp.solve([A + g - S * (g - A) + S * q * Om * load,
                rate - Om * kk * A, Dn * On * kk * load - rate],
               [A, load, rate], dict=True)[0]
chi_sym = Om**2 * S * q / ((1 + S) * Dn * On)
assert sp.simplify(sol[rate] - Om * kk * g * (S - 1) / (S + 1) / (1 + chi_sym)) == 0

# Worked example
h_um, grow_um, wave_um = 10.0, 1.0, 2.0
k = 2 * np.pi / wave_um
b_um = h_um / w
Gamma_um = energy * vol_MO * 1e-6 / const.N_A / (const.k * T) * 1e6
print(f"temperature: {T:.0f} K")
print(f"molar volumes CoO, Cu, Cu2O: {vol_MO}, {vol_N}, {vol_NO} cm3/mol")
print(f"cation diffusivity in CoO at Cu/Cu2O: {D_cation:.1e} cm2/s")
print(f"oxygen diffusivity in Cu: {D_oxygen:.1e} cm2/s")
print(f"dissolved O per Cu atom at Cu/Cu2O: {x_oxygen:.1e}")
print(f"activity exponent n: {n}; activity ratio a0/a1: {a0:.1e}")
print(f"oxide permeability times oxide volume: {oxide_perm:.2e} cm2/s")
print(f"copper permeability times oxide volume: {metal_perm:.2e} cm2/s")
print(f"thickness ratio w = oxide/metal: {w:.3f}")
print(f"metal share of thickness 1/(1+w): {1 / (1 + w):.3f}")
print(f"metal thickness at {h_um:.0f} um oxide: {b_um:.1f} um")
print(f"ripple wavelength: {wave_um:.1f} um; added oxide: {grow_um:.1f} um")
print(f"interface energy: {energy:.1f} J/m2; capillary length: {Gamma_um * 1e3:.2f} nm")
for name, rho_t, fac in (("copper", rho_cu, 1.0), ("slow metal", rho_slow, slow_factor)):
    ai, s = planar(rho_t, w, n, a0)
    kappa = oxide_perm * (ai**n - a0**n)
    contrast = (s - 1) / (s + 1)
    hours = (h_um * 1e-4)**2 / (2 * kappa) / 3600
    more = ((h_um + grow_um)**2 / h_um**2 - 1) * hours
    chi = vol_MO / vol_N * metal_perm / fac * ai * s / ((1 + s) * D_self / fac)
    G_um = (1 - ai) / b_um
    cap = s * ai * Gamma_um * k**2 / (abs(s - 1) * G_um)
    k_long = 2 * np.pi / (2 * h_um)
    pair = np.diag([1.0, vol_NO / vol_MO]) @ two_front_matrix(k_long, h_um, b_um, s, G_um)
    eig = np.linalg.eigvals(pair).real
    single = front_response(k_long, h_um, b_um, s, G_um)
    outer = np.min(np.abs(eig / single - 1))
    print(f"[{name}] permeability ratio rho: {rho_t:.4g}")
    print(f"[{name}] front activity a_i/a1: {ai:.4g}")
    print(f"[{name}] s: {s:.4g}; (s-1)/(s+1): {contrast:.4f}")
    print(f"[{name}] metal share of rate control: {s / (s + w):.4f}")
    print(f"[{name}] time to {h_um:.0f} um oxide: {hours:.3g} h; next um: {more:.3g} h")
    print(f"[{name}] ripple factor over added oxide: {np.exp(k * grow_um * contrast):.3g}")
    print(f"[{name}] transient number, metal: {kappa / (w * D_oxygen / fac):.1e}")
    print(f"[{name}] transient number, oxide: {kappa * x_vacancy / D_cation:.1e}")
    print(f"[{name}] accommodation chi (self-diffusion {D_self / fac:.0e} cm2/s): {chi:.2g}")
    print(f"[{name}] interface-energy term / driving term at 2 um: {cap:.2g}")
    print(f"[{name}] outer-front change of rate at 20 um wave: {outer:.1e}")

k_cut = np.sqrt((s - 1) * G_um / (s * ai * Gamma_um))
best = minimize_scalar(lambda q_: -front_response(q_, h_um, b_um, s, G_um, ai, Gamma_um),
                       bounds=(0.01 * k_cut, k_cut), method='bounded',
                       options={'xatol': 1e-6 * k_cut})
assert abs(best.x * np.sqrt(3) / k_cut - 1) < 1e-3
print(f"[slow metal] cut-off wavelength: {2e3 * np.pi / k_cut:.0f} nm")
print(f"[slow metal] fastest wavelength: {2e3 * np.pi / best.x:.0f} nm")

rho_crit = brentq(lambda r_: planar(r_, w, n, a0)[1] - 1, rho_cu, rho_slow)
ai_c, s_c = planar(rho_crit, w, n, a0)
share_c = (log_rate(1e-4, rho_crit, n) - log_rate(-1e-4, rho_crit, n)) / 2e-4
assert abs(share_c - 1 / (1 + w)) < 1e-5
print(f"threshold rho: {rho_crit:.3f}; front activity there: {ai_c:.3f}")
print(f"metal control share at threshold: {share_c:.3f}")
print(f"permeability loss that destabilises copper case: {rho_crit / rho_cu:.1f} times")
print(f"largest finite-element mismatch, in units of k*G: {worst:.1e}")
print(f"finite-element log ripple change, h 1 to 1.2, copper: {log_amp['copper']:.3f}")
print(f"finite-element log ripple change, h 1 to 1.2, slow: {log_amp['slow']:.3f}")
print("verified")
```

Running it gives:

```
temperature: 1273 K
molar volumes CoO, Cu, Cu2O: 11.6, 7.3, 24.0 cm3/mol
cation diffusivity in CoO at Cu/Cu2O: 2.0e-10 cm2/s
oxygen diffusivity in Cu: 2.0e-05 cm2/s
dissolved O per Cu atom at Cu/Cu2O: 2.0e-04
activity exponent n: 0.5; activity ratio a0/a1: 1.0e-03
oxide permeability times oxide volume: 4.00e-10 cm2/s
copper permeability times oxide volume: 6.36e-09 cm2/s
thickness ratio w = oxide/metal: 0.795
metal share of thickness 1/(1+w): 0.557
metal thickness at 10 um oxide: 12.6 um
ripple wavelength: 2.0 um; added oxide: 1.0 um
interface energy: 1.0 J/m2; capillary length: 1.10 nm
[copper] permeability ratio rho: 0.06293
[copper] front activity a_i/a1: 0.9263
[copper] s: 0.03269; (s-1)/(s+1): -0.9367
[copper] metal share of rate control: 0.0395
[copper] time to 10 um oxide: 0.373 h; next um: 0.0783 h
[copper] ripple factor over added oxide: 0.0527
[copper] transient number, metal: 2.3e-05
[copper] transient number, oxide: 9.3e-04
[copper] accommodation chi (self-diffusion 1e-09 cm2/s): 0.3
[copper] interface-energy term / driving term at 2 um: 0.058
[copper] outer-front change of rate at 20 um wave: 8.6e-05
[slow metal] permeability ratio rho: 62.93
[slow metal] front activity a_i/a1: 0.001956
[slow metal] s: 711.5; (s-1)/(s+1): 0.9972
[slow metal] metal share of rate control: 0.9989
[slow metal] time to 10 um oxide: 27.6 h; next um: 5.79 h
[slow metal] ripple factor over added oxide: 22.9
[slow metal] transient number, metal: 3.2e-04
[slow metal] transient number, oxide: 1.3e-05
[slow metal] accommodation chi (self-diffusion 1e-12 cm2/s): 0.02
[slow metal] interface-energy term / driving term at 2 um: 0.00027
[slow metal] outer-front change of rate at 20 um wave: 9.9e-04
[slow metal] cut-off wavelength: 33 nm
[slow metal] fastest wavelength: 57 nm
threshold rho: 1.089; front activity there: 0.297
metal control share at threshold: 0.557
permeability loss that destabilises copper case: 17.3 times
largest finite-element mismatch, in units of k*G: 1.8e-03
finite-element log ripple change, h 1 to 1.2, copper: -1.178
finite-element log ripple change, h 1 to 1.2, slow: 1.259
verified
```
